\section*{Threshold-Shift Distribution from Poisson Defect Numbers and Exponential Single-Defect Shifts, part 2}

Bias temperature stress charges defects in the gate stack of a transistor and moves its threshold voltage. In a small device only a few defects are charged, so nominally identical devices shift by different amounts. The law of this shift is known and is used here.

Let $V\ge0$ be the magnitude of the threshold shift; its sign, negative in a p-channel transistor, has been removed. The number $M$ of charged defects at readout is Poisson distributed with mean $N$, so $P(M=n)=e^{-N}N^n/n!$. Each charged defect contributes an exponentially distributed shift of mean $\eta$, a statistical model of the uneven current flow in a channel with random dopants. The single shifts are independent of one another and of $M$, and they add to give $V$, with $V=0$ if $M=0$.

A value $v$ of the shift has the same unit as $\eta$, and $x=v/\eta$ is dimensionless. With $z=2\sqrt{Nx}$, the point mass is $P(V=0)=e^{-N}$, and for $v>0$ the density is
\begin{equation}
f(v)=\frac1\eta\sqrt{\frac Nx}\,e^{-N-x}I_1(z)
=\frac N\eta\,e^{-N-x}\,G(Nx),
\label{eq:recall}
\end{equation}
where $G(y)=\sum_{k\ge0}c_ky^k$ and $c_k=1/[k!\,(k+1)!]$. The modified Bessel function of order one is $I_1(z)=\sum_{k\ge0}(z/2)^{2k+1}/[k!\,(k+1)!]$. The density integrates to $1-e^{-N}$. Over all devices, including those with zero shift, the mean is $N\eta$ and the variance $2N\eta^2$.

The sum of $n\ge1$ single shifts has density $g_n=x^{n-1}e^{-x}/[\eta\,(n-1)!]$.

Precursors are sites able to capture a charge. If their number is Poisson with mean $\Lambda$ and each is charged independently with probability $p$, the charged number is Poisson with mean $p\Lambda$ (thinning). Likewise, independent removal of charges with probability $r$ replaces $N$ by $(1-r)N$.

\subsection{When the density has a maximum}

\paragraph{Proposition 1.} The density starts from $f(0^+)=Ne^{-N}/\eta$. If $N\le2$ it decreases for all $v>0$. If $N>2$ it has one maximum at positive $v$, located by
\begin{equation}
\sqrt{\frac Nx}\,\frac{I_2(2\sqrt{Nx})}{I_1(2\sqrt{Nx})}=1 .
\label{eq:mode}
\end{equation}

\paragraph{Proof.} The starting value follows from $G(0)=c_0=1$. The logarithmic slope is
\begin{equation}
\frac{d\ln f}{dx}=-1+N\,\frac{G'(y)}{G(y)},\qquad y=Nx .
\label{eq:slope}
\end{equation}
Now $G'(y)=\sum_k(k+1)c_{k+1}y^k$, and $(k+1)c_{k+1}/c_k=1/(k+2)$. Hence $G'/G$ is the average of $\rho_k=1/(k+2)$ with weights $w_k=c_ky^k/G(y)$. Since $dw_k/dy=w_k(k-\langle k\rangle)/y$,
\begin{equation}
\frac{d}{dy}\frac{G'}{G}=\frac{\langle k\rho_k\rangle-\langle k\rangle\langle\rho_k\rangle}{y}
=\frac{1}{2y}\sum_{i,j}w_iw_j(i-j)(\rho_i-\rho_j)<0,
\label{eq:cov}
\end{equation}
because $\rho_k$ falls as $k$ rises. At $y=0$ the average is $\rho_0=1/2$. As $y\to\infty$ the weight of any fixed set of low $k$ vanishes, since $G$ grows faster than any power, and the average tends to zero. The slope thus falls steadily from $N/2-1$ to $-1$. It crosses zero once if $N>2$ and is negative for $x>0$ if $N\le2$.

Finally, $G(y)=I_1(2\sqrt y)/\sqrt y$. The series $I_2(2\sqrt y)=\sum_k y^{k+1}/[k!\,(k+2)!]$ equals $y\,G'(y)$. Thus $NG'/G=(N/\sqrt y)\,I_2/I_1=\sqrt{N/x}\,I_2/I_1$, which gives \eqref{eq:mode}. $\square$

\subsection{Probability of exceeding a limit}

\paragraph{Proposition 2.} Let $K$ be a Poisson number of mean $x=v/\eta$, independent of $M$. Then
\begin{equation}
P(V>v)=P(M>K).
\label{eq:race}
\end{equation}

\paragraph{Proof.} For $n\ge1$ define $Q_n(x)=e^{-x}\sum_{j=0}^{n-1}x^j/j!$, which is $P(K<n)$. On differentiation all terms but one cancel, and $Q_n'(x)=-e^{-x}x^{n-1}/(n-1)!=-\eta g_n$. Also $Q_n(0)=1$. Therefore $Q_n$ is the probability that $n$ shifts sum to more than $v$. With $Q_0=0$, averaging over $M$ gives \eqref{eq:race}. $\square$

The sum $\sum_{n\ge1}P(M=n)\,Q_n(x)$ is a direct way to compute the exceedance. It also shows the effect of a larger $N$. Write $p_n=P(M=n)$ and $a_n=Q_{n+1}-Q_n=e^{-x}x^n/n!$. Since $dp_n/dN=p_{n-1}-p_n$ with $p_{-1}=0$,
\begin{equation}
\frac{\partial P(V>v)}{\partial N}=\sum_{n\ge0}p_na_n,\qquad
\frac{\partial^2P(V>v)}{\partial N^2}=\sum_{n\ge0}p_n(a_{n+1}-a_n).
\label{eq:convex}
\end{equation}
The first derivative is positive. The terms of the second are positive for $n+1<x$ and negative for $n+1>x$. When the limit lies well beyond the typical number of defects, the positive terms dominate and the exceedance is convex in $N$.

\subsection{The far tail}

\paragraph{Proposition 3.} For $z=2\sqrt{Nx}\gg1$,
\begin{equation}
f(v)=\frac{N^{1/4}}{2\sqrt\pi\,\eta\,x^{3/4}}\,
e^{-(\sqrt x-\sqrt N)^2}\left[1-\frac{3}{8z}+O(z^{-2})\right].
\label{eq:tail}
\end{equation}

\paragraph{Proof.} First,
\begin{equation}
I_1(z)=\frac1\pi\int_0^\pi e^{z\cos\theta}\cos\theta\,d\theta .
\label{eq:integral}
\end{equation}
To see this, expand the exponential. Odd powers of $\cos\theta$ integrate to zero. The average of $\cos^{2k+2}\theta$ is $(2k+2)!/[2^{2k+2}((k+1)!)^2]$, and multiplying by $z^{2k+1}/(2k+1)!$ gives $(z/2)^{2k+1}/[k!\,(k+1)!]$.

For large $z$ the integral comes from small $\theta$. There $\cos\theta\approx1-\theta^2/2$ in the prefactor and $z\cos\theta\approx z-z\theta^2/2+z\theta^4/24$ in the exponent. The half-Gaussian integral is $\int_0^\infty e^{-z\theta^2/2}d\theta=\sqrt{\pi/(2z)}$, with averages $\langle\theta^2\rangle=1/z$ and $\langle\theta^4\rangle=3/z^2$. Hence
\begin{equation}
I_1(z)=\frac{e^z}{\sqrt{2\pi z}}\left[1-\frac1{2z}+\frac{1}{8z}+O(z^{-2})\right],
\label{eq:asym}
\end{equation}
and the two corrections add to $-3/(8z)$. Inserting this in \eqref{eq:recall}, the exponents combine to $-(\sqrt x-\sqrt N)^2$. The prefactor is $\sqrt{N/x}\,/\,(2\sqrt\pi\,N^{1/4}x^{1/4})=N^{1/4}/(2\sqrt\pi\,x^{3/4})$. $\square$

Near the mean, $\sqrt x-\sqrt N\approx(x-N)/(2\sqrt N)$, and the exponent becomes $-(x-N)^2/(4N)$, that of a Gaussian with variance $2N$. The next term of the exponent is $(x-N)^3/(8N^2)$, so the Gaussian form holds for large $N$ and $|x-N|\ll N^{2/3}$. For $x\gg N$ the leading term of the exponent is $-x$, with the correction $2\sqrt{Nx}$ growing more slowly. To leading order the logarithm of the density thus falls linearly, whereas that of the Gaussian falls quadratically.

\subsection{Worked example}

Consider a p-channel transistor with gate width $100\,$nm and length $30\,$nm. Its gate insulator is $0.8\,$nm of SiO$_2$ under $2.0\,$nm of HfO$_2$, with relative permittivities $3.9$ and $20$. The equivalent oxide thickness is
\begin{equation}
t=0.8+2.0\times\frac{3.9}{20}=1.19\ \text{nm}.
\label{eq:eot}
\end{equation}
The area is $A=3000\,\text{nm}^2=3\times10^{-11}\,\text{cm}^2$. A charged-defect density $D=10^{11}\,\text{cm}^{-2}$ gives $N=DA=3$. One elementary charge $e$ at the channel interface, spread evenly over the area, shifts the threshold by $et/(3.9\,\varepsilon_0A)=1.84\,$mV. Uneven current flow is represented by a factor of 2, so $\eta=3.68\,$mV.

The point mass is $e^{-3}=0.050$. The mean is $3\times3.68=11.0\,$mV and the standard deviation $\sqrt6\times3.68=9.0\,$mV. The density starts at $0.041$ per mV and, since $N>2$, rises to a maximum at $4.7\,$mV.

For a limit of $50\,$mV, $x=13.58$ and $z=12.77$. Without its bracket, \eqref{eq:tail} gives $3.14\times10^{-4}$ per mV; the Bessel density is $3.04\times10^{-4}$ per mV. The ratio is $1.031$, and the correction $1/(1-3/8z)$ predicts $1.030$. Integrating the Bessel density beyond the limit gives $P(V>50\,\text{mV})=1.86\times10^{-3}$. The shift exceeded by one device in a million is $92\,$mV; the Gaussian of equal mean and variance puts it at $54\,$mV.

Two tests start from the assumptions instead of the Bessel formula. Summing single shifts rounded to a $0.02\,$mV grid gives $1.8575\times10^{-3}$ for the exceedance, against $1.8574\times10^{-3}$. Sampling $400\,000$ devices, with 12 precursors on average and a charging probability of $1/4$, gives a zero fraction of $0.0501$, against $0.0498$ with a standard error of $0.0003$.

\subsection{What real devices change}

The inputs are rough typical values for a small planar transistor with a high-permittivity gate stack. The following effects are taken one at a time, with the limit held at $50\,$mV; the reference is $1.86\times10^{-3}$.

\paragraph{Variation between devices.} A normal spread of 20\% in defect density, at fixed $\eta$, raises the exceedance to $2.3\times10^{-3}$, as the convexity in \eqref{eq:convex} implies. A 5\% spread in area changes $N$ in proportion to $A$ and $\eta$ in proportion to $1/A$; the result is $1.9\times10^{-3}$.

\paragraph{Depth of the traps.} A charge at depth $d$ in the SiO$_2$, measured from the channel, has its shift multiplied by $1-d/t$. Across the interlayer this factor runs from 1 to $0.33$. For traps spread evenly in depth, with the mean single shift held at $3.68\,$mV, the exceedance is $3.0\times10^{-3}$. Traps at the channel then have a mean shift of $3.68/0.664=5.5\,$mV, and this larger scale governs the far tail. If the interface value were held at $3.68\,$mV instead, every shift would be reduced or unchanged, and the exceedance would fall below the reference by a factor of about 26, to $7.2\times10^{-5}$. The result therefore depends strongly on which single shift is taken as known.

\paragraph{Field feedback.} At fixed gate voltage, captured charge lowers the hole density in the channel and the field between the channel and the charge. Both are taken here to slow further capture. Let the capture rate fall as $(1-V/V_o)^3$, with overdrive $V_o=0.7\,$V and a rough exponent of 3, and neglect the depletion of precursors. A simulation of $10^6$ devices gives $(1.26\pm0.04)\times10^{-3}$. A lower bound follows from a comparison process that accepts each candidate capture with the fixed probability $c=(1-0.05/0.7)^3=0.80$. Below the limit the true acceptance probability is at least $c$. With common random numbers, every capture of the comparison process therefore also occurs in the true one until the latter passes the limit. By thinning, the comparison process has mean number $cN$, and its exceedance is $7.7\times10^{-4}$.

\paragraph{Recovery and temperature.} If 30\% of the charges are lost before readout, independently of their shifts, then $N=2.1$ and the exceedance is $4.6\times10^{-4}$. If $N=3$ refers to $398\,$K and the charged number has a rough activation energy of $0.08\,$eV, then $N=1.4$ at $300\,$K for the same stress time and voltage, and the exceedance is $1.1\times10^{-4}$. This is below the reference by a factor of 17. A shift budget based on this law therefore has to state temperature and readout delay.

\paragraph{Readout resolution.} A further 4.3\% of devices are charged but shifted by less than $1\,$mV. A measurement with that resolution would count them with the 5.0\% of true zeros and overestimate the point mass.

\paragraph{Field and additivity.} If the whole overdrive dropped across the insulator, it would contribute $0.7\,\text{V}/1.19\,\text{nm}=5.9\,$MV/cm to the SiO$_2$ field; this is an upper bound, because part of it drops in the silicon. Depletion charge adds $1.5\,$MV/cm for a doping of $10^{18}\,\text{cm}^{-3}$ and a band bending of $0.8\,$V, a rough value for strong inversion near $398\,$K; at $300\,$K the bending is about $0.95\,$V and the contribution $1.6\,$MV/cm. The sum of $7.4\,$MV/cm is thus an upper bound at this doping: in a classical one-dimensional treatment the surface potential rises by about $0.2\,$V above threshold and the total is near $6\,$MV/cm. The depletion depth at this doping, about $32\,$nm, exceeds the gate length, so the one-dimensional estimate is rough; for $4\times10^{18}\,\text{cm}^{-3}$ the same classical treatment gives about $7.7\,$MV/cm. These are high stress fields, below the rough $10\,$MV/cm and more at which thin SiO$_2$ breaks down quickly. Defects created during long stress are not in the model. The mean distance to the nearest other charge, $1/(2\sqrt D)=16\,$nm for random positions in a wide plane, is large compared with $t$. This makes additive shifts plausible for a typical device but does not prove them, because two distant charges can obstruct the same current path. The argument is weaker in the tail: within the model, devices beyond $50\,$mV hold 7 charges on average, and for random positions on the $100\times30\,\text{nm}^2$ gate about 40\% of them contain a pair closer than $5\,$nm.

\paragraph{Remark 4 (scaling with area).} At fixed $D$, $t$ and current-flow factor, $N\propto A$ and $\eta\propto1/A$. The mean shift $N\eta$ does not depend on area, the variance $2N\eta^2$ grows as $1/A$ when the device shrinks, and the point mass $e^{-DA}$ approaches one. Smaller transistors in this model include more devices without any shift and, at the same mean, a wider spread among all devices. Most of the values used here are collected in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
gate width, length: 100, 30 nm
SiO2, HfO2 thickness: 0.8, 2.0 nm
relative permittivity SiO2, HfO2: 3.9, 20.0
equivalent oxide thickness: 1.190 nm
charged-defect density: 1.0e+11 cm^-2
mean charged number N: 3.000
charge-sheet single shift: 1.840 mV
percolation factor: 2.0
mean single shift eta: 3.681 mV
point mass at zero: 0.04979
zero fraction, sampled: 0.05005
continuous weight: 0.95021
mean, standard deviation: 11.04, 9.02 mV
skewness: 1.225
density at 0+: 0.04058 per mV
density at 1 mV: 4.5359e-02 per mV
density at 5 mV: 5.2174e-02 per mV
density at 10 mV: 4.4015e-02 per mV
density at 20 mV: 1.8838e-02 per mV
density at 50 mV: 3.0426e-04 per mV
density maximum at: 4.68 mV
limit: 50 mV, x = 13.584
P(V > limit), Bessel density: 1.8574e-03
P(V > limit), lattice: 1.8575e-03
P(V > limit), Gaussian: 7.774e-06
one-in-a-million shift: 92.4 mV
same, Gaussian: 53.9 mV
tail formula / density at limit: 1.0311
Neglected effects, P(V > limit):
defect-density spread 20%: 2.334e-03
gate-area spread 5%: 1.899e-03
trap depth spread in SiO2: 3.019e-03
overdrive: 0.7 V, rate exponent: 3
field feedback: 1.255e-03 +- 3.5e-05
capture-rate factor at limit: 0.801
feedback lower bound: 7.722e-04
recovery of 30% before readout: 4.614e-04
temperatures: 398, 300 K
activation energy: 0.08 eV
N at lower temperature: 1.400
at lower temperature: 1.066e-04
Other checks:
charged but below 1 mV: 0.04309
doping: 1e+18 cm^-3, band bending: 0.8 V
SiO2 field from overdrive: 5.88 MV/cm
SiO2 field from depletion: 1.49 MV/cm
SiO2 field, total: 7.37 MV/cm
mean nearest-charge distance: 15.8 nm
\end{verbatim}
